**Long-wavelength charge response of an insulator: Born charges and dynamical quadrupoles**

With the macroscopic field removed, the charge moved by a displacement wave of one sublattice is $f(q)=-iqZ-q^2Q/2+iq^3O/6+\dots$, where $f$ is the cell volume times the average charge per unit displacement, $Z$ the Born charge, $Q$ the dynamical quadrupole and $O$ the octupole about the moved atom. The program computes $f(q)$ by self-consistent linear response for a layered two-ion model. It asserts that $Z$ agrees with Berry phases of displaced crystals, that the sum of $Q$ agrees with a strain derivative, and that both moments agree with 24-cell supercells in which one plane is moved under the full Coulomb interaction. It also asserts that the Born charges sum to zero, that quadrupoles vanish at inversion centres, that the remainder is of at least third order, and that a leftover macroscopic kernel changes $O$ but not $Z$ or $Q$. A three-dimensional charge cluster integrated on a grid checks the tensor signs, the factor one half and the rule for a change of origin. The output gives Born charges of ±1.434 e and quadrupoles of −0.0374 and 0.0097 e nm. For a 5 nm wave that moves both sublattices together with 1 pm amplitude, the quadrupole formula gives 5.8 meV and the full linear response 7.8 meV. In a real acoustic wave the sublattices generally also shift against each other in proportion to $q$, and the Born charges then add a potential of the same order.

## Numerical verification

```python
# Result under test: with the macroscopic (G=0) field removed, the charge moved
# by a displacement wave exp(iqX) of one sublattice of an insulator obeys
#     f(q) = cell volume * mean charge = -i q Z - q^2 Q / 2 + i q^3 O / 6 + ...
# Z: Born charge, Q: dynamical quadrupole, O: octupole (about the moved atom).
# Model: laterally uniform planes, two ions (+1 e each, Gaussian) and two
# electrons per cell; electrons move along x and feel the Hartree potential.
# Internally atomic units; densities are per length and per lateral cell AREA.
import numpy as np
from scipy.constants import physical_constants, e as E_CHARGE, hbar, m_e

BOHR = physical_constants["Bohr radius"][0] * 1e9          # nm
HARTREE = physical_constants["Hartree energy in eV"][0]    # eV
PERIOD = 0.25 / BOHR
AREA = 0.05 / BOHR**2
FRACTION = np.array([0.0, 0.4])       # reduced positions of ions A and B
CHARGE = np.array([1.0, 1.0])
ION_WIDTH = 0.03 / BOHR
WELL = np.array([0.0, -20.0]) / HARTREE   # short-range potential depth
WELL_WIDTH = 0.045 / BOHR


def ion_charge(k, s):
    return CHARGE[s] * np.exp(-0.5 * (k * ION_WIDTH)**2)


def ion_well(k, s):
    return (WELL[s] * WELL_WIDTH * np.sqrt(2 * np.pi)
            * np.exp(-0.5 * (k * WELL_WIDTH)**2))


def bands(pot, length, kpts, mmax):
    """Energies and periodic orbital parts on the grid for each k."""
    ngrid = len(pot)
    m = np.arange(-mmax, mmax + 1)
    ham = np.repeat(pot[(m[:, None] - m[None, :]) % ngrid][None],
                    len(kpts), axis=0).astype(complex)
    i = np.arange(len(m))
    ham[:, i, i] += 0.5 * (kpts[:, None] + 2 * np.pi * m / length)**2
    energy, coef = np.linalg.eigh(ham)
    u = np.zeros((len(kpts), ngrid, len(m)), complex)
    u[:, m % ngrid, :] = coef
    return energy, np.fft.ifft(u, axis=1) * ngrid


def ground_state(length, pos, species, mmax=6, ngrid=32, nk=24,
                 exchange=0.0, start=None):
    """Self-consistent density at zero average field (Anderson mixing)."""
    g = 2 * np.pi * np.fft.fftfreq(ngrid, 1 / ngrid) / length
    coul = np.zeros(ngrid)
    coul[1:] = 4 * np.pi / (AREA * g[1:]**2)
    rho_ion = np.zeros(ngrid, complex)
    well = np.zeros(ngrid, complex)
    for x, s in zip(pos, species):
        phase = np.exp(-1j * g * x) / length
        rho_ion += ion_charge(g, s) * phase
        well += ion_well(g, s) * phase
    nocc = int(round(CHARGE[list(species)].sum() / 2))
    kpts = 2 * np.pi / length * ((np.arange(nk) + 0.5) / nk - 0.5)
    n = np.full(ngrid, 2 * nocc / length) if start is None else start.copy()
    old_n, old_r = [], []
    for _ in range(200):
        vx = -exchange * np.cbrt(3 * n / (np.pi * AREA))
        n_g = np.fft.fft(n) / ngrid
        pot = coul * (n_g - rho_ion) + well + np.fft.fft(vx) / ngrid
        _, u = bands(pot, length, kpts, mmax)
        new = 2 / (nk * length) * (abs(u[:, :, :nocc])**2).sum(axis=(0, 2))
        r = new - n
        if abs(r).max() < 1e-10:
            return dict(length=length, pos=np.array(pos), n=n, pot=pot,
                        kpts=kpts, mmax=mmax, fx=vx / (3 * n),
                        rho=rho_ion - n_g)
        old_n, old_r = (old_n + [n])[-8:], (old_r + [r])[-8:]
        step = n + 0.4 * r
        if len(old_n) > 1:
            dn = np.diff(old_n, axis=0).T
            dr = np.diff(old_r, axis=0).T
            gam = np.linalg.lstsq(dr, r, rcond=1e-12)[0]
            step = step - (dn + 0.4 * dr) @ gam
        n = step
    raise RuntimeError("self-consistency not reached")


def response(gs, q, macro=0.0):
    """f(q) for both sublattices and the permittivity eps(q).
    macro is the Coulomb kernel kept at G=0 (zero: no macroscopic field)."""
    length, ngrid = gs["length"], len(gs["n"])
    g = 2 * np.pi * np.fft.fftfreq(ngrid, 1 / ngrid) / length
    ev, uv = bands(gs["pot"], length, gs["kpts"], gs["mmax"])
    ec, uc = bands(gs["pot"], length, gs["kpts"] + q, gs["mmax"])
    pair = np.fft.fft(uv[:, :, :1].conj() * uc[:, :, 1:], axis=1) / ngrid
    pair = pair.transpose(1, 0, 2).reshape(ngrid, -1)
    inv = (1 / (ev[:, :1] - ec[:, 1:])).ravel()
    chi0 = 4 / (length * len(gs["kpts"])) * (pair * inv) @ pair.conj().T
    k = q + g
    coul = 4 * np.pi / (AREA * k**2)
    coul[0] = macro
    j = np.arange(ngrid)
    fx = np.fft.fft(gs["fx"]) / ngrid
    kernel = np.diag(coul) + fx[(j[:, None] - j[None, :]) % ngrid]
    chi = np.linalg.solve(np.eye(ngrid) - chi0 @ kernel, chi0)
    f = []
    for s in range(2):
        v = -coul * ion_charge(k, s) + ion_well(k, s)
        dv = -1j * k * v * np.exp(-1j * g * gs["pos"][s]) / length
        f.append(-1j * q * ion_charge(q, s) - length * (chi[0] @ dv))
    eps = 1 - 4 * np.pi / (AREA * q**2) * chi[0, 0].real
    return np.array(f), eps


def moments(gs, macro=0.0):
    """Z, Q, O and eps from two small wavevectors (Richardson)."""
    qa, qb = 0.005, 0.01
    (fa, ea), (fb, eb) = response(gs, qa, macro), response(gs, qb, macro)
    za, zb = -fa.imag / qa, -fb.imag / qb
    ua, ub = -2 * fa.real / qa**2, -2 * fb.real / qb**2
    octu = 6 * (za - zb) / (qb**2 - qa**2)
    return (4*za - zb) / 3, (4*ua - ub) / 3, octu, (4*ea - eb) / 3


def extrapolate(q, f):
    """Z and Q at q=0 from zero-field f at three finite wavevectors."""
    powers = np.vander(q**2, 3, increasing=True)
    return (np.linalg.solve(powers, -f.imag / q)[0],
            np.linalg.solve(powers, -2 * f.real / q**2)[0])


def electron_centre(gs, nk=400):
    """Reduced Wannier centre of the filled band from the Berry phase."""
    length, ngrid = gs["length"], len(gs["n"])
    kpts = 2 * np.pi / length * (np.arange(nk) / nk - 0.5)
    u = bands(gs["pot"], length, kpts, gs["mmax"])[1][:, :, 0]
    last = u[0] * np.exp(-2j * np.pi * np.arange(ngrid) / ngrid)
    nxt = np.vstack([u[1:], last])
    return -np.angle(np.prod((u.conj() * nxt).mean(axis=1))) / (2 * np.pi)


def wrapped(a):
    return a - np.round(a)


POS = FRACTION * PERIOD
gs = ground_state(PERIOD, POS, (0, 1))
Z, Q, O, eps = moments(gs)
ek = bands(gs["pot"], PERIOD, np.linspace(0, np.pi / PERIOD, 61), 6)[0]
gap = (ek[:, 1].min() - ek[:, 0].max()) * HARTREE
assert gap > 1.0 and eps > 1.0
assert abs(Z.sum()) < 1e-4                     # rigid translation

# Born charges from Berry phases of displaced, self-consistent crystals.
h = 0.01
Z_berry = []
for s in range(2):
    c = []
    for sign in (1, -1):
        p = POS.copy()
        p[s] += sign * h
        c.append(electron_centre(ground_state(PERIOD, p, (0, 1))))
    Z_berry.append(CHARGE[s] - 2 * PERIOD * wrapped(c[0] - c[1]) / (2 * h))
Z_berry = np.array(Z_berry)
assert np.allclose(Z, Z_berry, atol=5e-4)

# Clamped-ion piezoelectric response from homogeneous strain.
eta = 0.002
c = [electron_centre(ground_state(PERIOD * (1 + t), POS * (1 + t), (0, 1)))
     for t in (eta, -eta)]
piezo = -2 * wrapped(c[0] - c[1]) / (2 * eta)   # polarization * AREA
Qsum_strain = -2 * PERIOD * piezo
assert abs(Q.sum() - Qsum_strain) < 5e-3

# Extrapolation error alone, from linear response at supercell wavevectors.
extrap_Z, extrap_Q = {}, {}
for cells in (8, 24):
    q_set = 2 * np.pi * np.arange(1, 4) / (cells * PERIOD)
    linear = [response(gs, q) for q in q_set]
    f_lin = np.array([f for f, _ in linear])
    est = np.array([extrapolate(q_set, f_lin[:, s]) for s in range(2)])
    extrap_Z[cells] = abs(est[:, 0] - Z).max()
    extrap_Q[cells] = abs(est[:, 1] - Q).max()
assert extrap_Z[24] < extrap_Z[8] and extrap_Q[24] < extrap_Q[8]

# One displaced plane in a 24-cell supercell with full Coulomb forces; q_set
# and linear still hold the wavevectors of this supercell.
NCELL = 24
big = NCELL * PERIOD
big_pos = (np.arange(NCELL)[:, None] * PERIOD + POS).ravel()
eps_q = np.array([ep for _, ep in linear])
Z_super, Q_super, worst = [], [], 0.0
for s in range(2):
    rho = []
    for sign in (1, -1):
        p = big_pos.copy()
        p[s] += sign * h
        rho.append(ground_state(big, p, (0, 1) * NCELL, 5 * NCELL,
                                32 * NCELL, 1,
                                start=np.tile(gs["n"], NCELL))["rho"][1:4])
    full = big * (rho[0] - rho[1]) / (2 * h) * np.exp(1j * q_set * POS[s])
    worst = max(worst, abs(full - f_lin[:, s] / eps_q).max())
    z_est, q_est = extrapolate(q_set, full * eps_q)
    Z_super.append(z_est)
    Q_super.append(q_est)
Z_super, Q_super = np.array(Z_super), np.array(Q_super)
assert worst < 5e-4
assert np.allclose(Z, Z_super, atol=0.02)
assert np.allclose(Q, Q_super, atol=0.03 * abs(Q).max())

# A finite leftover macroscopic kernel changes the octupole, not Z or Q.
Z_k, Q_k, O_k, _ = moments(gs, macro=4 * np.pi / AREA)
assert np.allclose(Z, Z_k, atol=1e-3) and np.allclose(Q, Q_k, atol=1e-3)
assert np.allclose(O_k - O, 6 * Z * (eps - 1), rtol=0.03)

# Remainder after dipole and quadrupole must be of at least third order in q.
rest = [abs(response(gs, q)[0] + 1j*q*Z + q**2*Q/2) for q in (0.02, 0.04)]
ratio = rest[1] / rest[0]
assert np.all((ratio > 7) & (ratio < 17))

# With each ion on an inversion centre the quadrupoles vanish.
Q_sym = moments(ground_state(PERIOD, [0, PERIOD / 2], (0, 1)))[1]
assert abs(Q_sym).max() < 1e-3 < abs(Q).max()

# Tensor form in three dimensions: a core moving by u and a satellite charge
# at site, moving by drag @ u; the charge is integrated on a grid.
ax = np.arange(-5, 5.01, 0.25)
xyz = np.array(np.meshgrid(ax, ax, ax, indexing="ij"))
site = np.array([0.7, -0.4, 0.9])
drag = np.array([[0.6, 0.2, -0.1], [0.3, 0.5, 0.4], [-0.2, 0.1, 0.8]])
core, sat = 2.0, -1.5


def blob(centre):
    d2 = ((xyz - centre[:, None, None, None])**2).sum(axis=0)
    return np.exp(-d2 / 0.5) / (0.5 * np.pi)**1.5 * 0.25**3


qv = 0.01 * np.array([1.0, 2.0, 1.0])
origin = np.array([0.3, 0.5, -0.2])
for b in range(3):
    du = 1e-3 * np.eye(3)[b]
    move = sum(t * (core * blob(t * du) + sat * blob(site + t * drag @ du))
               for t in (1, -1)) / 2e-3
    qr = np.tensordot(qv, xyz, axes=1)
    transform = (move * np.exp(-1j * qr)).sum()
    z3 = core * np.eye(3)[b] + sat * drag[:, b]
    q3 = sat * (np.outer(site, drag[:, b]) + np.outer(drag[:, b], site))
    assert np.isclose(transform.imag, -qv @ z3, rtol=2e-3, atol=1e-5)
    assert np.isclose(transform.real, -0.5 * qv @ q3 @ qv, rtol=2e-3)
    moved = (move * (qr - qv @ origin)**2).sum()
    rule = q3 - np.outer(origin, z3) - np.outer(z3, origin)
    assert np.isclose(moved, qv @ rule @ qv, rtol=2e-3, atol=1e-8)

# Numerical convergence and sizes of neglected effects.
fine = moments(ground_state(PERIOD, POS, (0, 1), 9, 48, 36))
dZ_num, dQ_num = abs(fine[0] - Z).max(), abs(fine[1] - Q).max()
assert dZ_num < 1e-3 and dQ_num < 1e-2
gx = ground_state(PERIOD, POS, (0, 1), exchange=1.0)
Zx, Qx, _, epsx = moments(gx)
assert abs(Zx.sum()) < 1e-3
shifted = POS + np.array([0, 0.005 / BOHR])
Zs, Qs, _, _ = moments(ground_state(PERIOD, shifted, (0, 1)))
field = 5.0                                            # MV/cm
drop = field * 0.1 * PERIOD * BOHR                     # eV per cell
side = np.sqrt(AREA) * BOHR * 1e-9
lateral = (hbar * np.pi / side)**2 / (2 * m_e) / E_CHARGE

# Potential energy amplitudes for a displacement wave.
wave_nm, amp_nm = 5.0, 0.001
q = 2 * np.pi / wave_nm * BOHR
fq, eq = response(gs, q)
unit = 4 * np.pi * amp_nm / BOHR / (AREA * PERIOD) * HARTREE
V_dip = unit * abs(Z[1]) / (q * eps)
V_quad = unit * abs(Q[1]) / (2 * eps)
V_both = np.hypot(V_dip, V_quad)
V_full = unit * abs(fq[1]) / (q**2 * eq)
V_ac = unit * abs(Q.sum()) / (2 * eps)
V_ac_full = unit * abs(fq.sum()) / (q**2 * eq)
piezo_si = piezo / AREA / BOHR**2 * E_CHARGE * 1e20    # uC/cm2

print(f"period {PERIOD*BOHR:.3f} nm, lateral area {AREA*BOHR**2:.3f} nm2")
print(f"position of ion B {FRACTION[1]:.2f} period; ion charges {CHARGE} e")
print(f"ion width {ION_WIDTH*BOHR:.3f} nm")
print(f"well on B {WELL[1]*HARTREE:.1f} eV, width {WELL_WIDTH*BOHR:.3f} nm")
print(f"band gap {gap:.3f} eV")
print(f"electronic permittivity {eps:.4f} (relative)")
for s, name in enumerate("AB"):
    print(f"ion {name}: Born charge, linear response {Z[s]:.5f} e")
    print(f"ion {name}: Born charge, Berry phase {Z_berry[s]:.5f} e")
    print(f"ion {name}: Born charge, supercell {Z_super[s]:.5f} e")
    print(f"ion {name}: quadrupole, linear response {Q[s]*BOHR:.6f} e nm")
    print(f"ion {name}: quadrupole, supercell {Q_super[s]*BOHR:.6f} e nm")
    print(f"ion {name}: octupole {O[s]*BOHR**2:.5f} e nm2")
    print(f"ion {name}: octupole, leftover kernel {O_k[s]*BOHR**2:.5f} e nm2")
    print(f"ion {name}: remainder ratio on doubling q {ratio[s]:.3f}")
print(f"sum of Born charges {Z.sum():.1e} e")
print(f"sum of quadrupoles {Q.sum()*BOHR:.6f} e nm")
print(f"same from strain derivative {Qsum_strain*BOHR:.6f} e nm")
print(f"clamped-ion piezoelectric constant {piezo_si:.3f} uC/cm2")
for cells in (8, 24):
    print(f"extrapolation error, {cells} cells: Z {extrap_Z[cells]:.1e} e, "
          f"Q {extrap_Q[cells]*BOHR:.1e} e nm")
print(f"largest supercell mismatch of f(q) {worst:.1e} e/bohr")
print(f"largest quadrupole with inversion {abs(Q_sym).max()*BOHR:.1e} e nm")
print(f"wave: length {wave_nm:.1f} nm, amplitude {amp_nm*1000:.1f} pm")
print(f"wavevector {q/BOHR:.4f} 1/nm")
print(f"B moved: dipole potential energy {V_dip*1000:.3f} meV")
print(f"B moved: quadrupole potential energy {V_quad*1000:.3f} meV")
print(f"B moved: both, in quadrature {V_both*1000:.3f} meV")
print(f"B moved: full linear response {V_full*1000:.3f} meV")
print(f"A and B moved together: quadrupole potential energy {V_ac*1000:.3f} meV")
print(f"A and B moved together: full linear response {V_ac_full*1000:.3f} meV")
print(f"basis and mesh shift: Z {dZ_num:.1e} e, Q {dQ_num*BOHR:.1e} e nm")
print(f"with local exchange: Z of B {Zx[1]:.4f} e, permittivity {epsx:.3f}")
print(f"with local exchange: Q of A, B {Qx[0]*BOHR:.5f}, {Qx[1]*BOHR:.5f} e nm")
print(f"B shifted 5 pm: Z of B {Zs[1]:.4f} e, Q of B {Qs[1]*BOHR:.5f} e nm")
print(f"potential drop per cell at {field:.0f} MV/cm: {drop:.3f} eV")
print(f"lateral zone-edge kinetic energy {lateral:.2f} eV")
print("all tests passed")
```

Running it gives:

```
period 0.250 nm, lateral area 0.050 nm2
position of ion B 0.40 period; ion charges [1. 1.] e
ion width 0.030 nm
well on B -20.0 eV, width 0.045 nm
band gap 7.049 eV
electronic permittivity 3.4480 (relative)
ion A: Born charge, linear response 1.43356 e
ion A: Born charge, Berry phase 1.43355 e
ion A: Born charge, supercell 1.43349 e
ion A: quadrupole, linear response -0.037372 e nm
ion A: quadrupole, supercell -0.037367 e nm
ion A: octupole 0.02985 e nm2
ion A: octupole, leftover kernel 0.08875 e nm2
ion A: remainder ratio on doubling q 7.958
ion B: Born charge, linear response -1.43356 e
ion B: Born charge, Berry phase -1.43355 e
ion B: Born charge, supercell -1.43342 e
ion B: quadrupole, linear response 0.009668 e nm
ion B: quadrupole, supercell 0.009668 e nm
ion B: octupole -0.09008 e nm2
ion B: octupole, leftover kernel -0.14896 e nm2
ion B: remainder ratio on doubling q 7.957
sum of Born charges 4.8e-08 e
sum of quadrupoles -0.027704 e nm
same from strain derivative -0.027704 e nm
clamped-ion piezoelectric constant 17.755 uC/cm2
extrapolation error, 8 cells: Z 2.3e-02 e, Q 4.0e-04 e nm
extrapolation error, 24 cells: Z 1.1e-04 e, Q 1.8e-06 e nm
largest supercell mismatch of f(q) 1.7e-06 e/bohr
largest quadrupole with inversion 3.0e-14 e nm
wave: length 5.0 nm, amplitude 1.0 pm
wavevector 1.2566 1/nm
B moved: dipole potential energy 478.951 meV
B moved: quadrupole potential energy 2.029 meV
B moved: both, in quadrature 478.955 meV
B moved: full linear response 478.208 meV
A and B moved together: quadrupole potential energy 5.816 meV
A and B moved together: full linear response 7.843 meV
basis and mesh shift: Z 9.3e-09 e, Q 3.6e-08 e nm
with local exchange: Z of B -1.4268 e, permittivity 2.696
with local exchange: Q of A, B -0.04256, 0.02019 e nm
B shifted 5 pm: Z of B -1.5111 e, Q of B 0.00801 e nm
potential drop per cell at 5 MV/cm: 0.125 eV
lateral zone-edge kinetic energy 7.52 eV
all tests passed
```
